\section{Kanamori screening of the on-site repulsion}

Two particles that repel each other on a lattice site can reduce their amplitude for meeting there, at a price in kinetic energy. We sum the particle--particle ladder that describes this process, obtain an effective repulsion $U_{\mathrm{eff}}$ that stays finite as the bare repulsion grows, and derive the resulting condition for ferromagnetism.

\subsection{Model and premises}

Consider spin-$\tfrac12$ fermions at zero temperature in a single band, on a periodic lattice of $N$ sites with $N\to\infty$:
\begin{equation}
H=\sum_{k\sigma}\varepsilon_k\,c^\dagger_{k\sigma}c_{k\sigma}+U\sum_i n_{i\uparrow}n_{i\downarrow},\qquad U>0 .
\label{eq:kan-H}
\end{equation}
Here $k$ is a wave vector in the Brillouin zone, and sums of wave vectors are understood modulo the reciprocal lattice. The band satisfies $\varepsilon_{-k}=\varepsilon_k$. Energies are measured from the band edge, so that $0\le\varepsilon_k\le W$, with $W$ the band width. The density of states is counted per site and per spin. It fixes the Fermi energy $E_F$ of the unpolarised state with $n$ particles per site:
\begin{equation}
\rho(\varepsilon)=\frac1N\sum_k\delta(\varepsilon-\varepsilon_k),\qquad
\int_0^W\rho\,d\varepsilon=1,\qquad
n=2\int_0^{E_F}\rho\,d\varepsilon .
\label{eq:kan-dos}
\end{equation}
We take $0<n\le1$, with $\rho$ continuous and positive at $E_F$, and write $\rho_F=\rho(E_F)$.

The particles may be the holes of a nearly full band. Exchanging creation and annihilation operators inverts the band and turns the interaction on each site into
\begin{equation}
U(1-n_{i\uparrow})(1-n_{i\downarrow})=U-U(n_{i\uparrow}+n_{i\downarrow})+Un_{i\uparrow}n_{i\downarrow}.
\end{equation}
At fixed particle number the first two terms sum to a constant. Holes therefore obey Eq.~\eqref{eq:kan-H} with the same $U$, their energy being measured downward from the top of the electron band.

Three premises define the approximation.
\begin{enumerate}
\item \emph{Independent pairs.} The interaction energy is the sum of the energy shifts of all pairs of occupied states. While one pair scatters, the remaining particles are frozen, and their role is to block the states they occupy.
\item \emph{Band-edge pair.} Every pair of opposite spins is assigned the shift of a pair at the band edge, with zero total momentum and zero unperturbed energy.
\item \emph{Fixed blocking.} This shift is evaluated in the unpolarised Fermi sea and keeps its value when the sea is polarised.
\end{enumerate}

\subsection{The Pauli-blocked pair}

Inserting $c_{i\sigma}=N^{-1/2}\sum_k e^{ik\cdot R_i}c_{k\sigma}$ into the interaction and summing over the sites $R_i$ gives
\begin{equation}
V=\frac UN\sum_{K,p,q}c^\dagger_{p\uparrow}c^\dagger_{K-p\downarrow}\,c_{K-q\downarrow}c_{q\uparrow}.
\end{equation}
This operator annihilates a state of two parallel spins, so such pairs have no shift. For opposite spins it conserves the total momentum $K$. At fixed $K$ define the pair states, with unperturbed energies $E_p$ and matrix elements
\begin{equation}
|p\rangle=c^\dagger_{p\uparrow}c^\dagger_{K-p\downarrow}|0\rangle,\qquad
E_p=\varepsilon_p+\varepsilon_{K-p},\qquad
\langle p|V|q\rangle=\frac UN .
\label{eq:kan-V}
\end{equation}

Let the pair start in $|k\rangle$, with both particles inside the Fermi sea and $E_k<2E_F$. If one particle keeps its state, momentum conservation makes the other keep its state too. By premise 1 the pair can therefore either remain in $|k\rangle$ or pass to a state with both particles above $E_F$. These intermediate states are selected by the Pauli factor
\begin{equation}
Q_p=\theta(\varepsilon_p-E_F)\,\theta(\varepsilon_{K-p}-E_F),
\end{equation}
where $\theta$ is the unit step function. We write the pair state as
\begin{equation}
|\psi\rangle=|k\rangle+\sum_pQ_p\,a_p|p\rangle,\qquad A=1+\sum_pQ_p\,a_p .
\label{eq:kan-psi}
\end{equation}
Each $|p\rangle$ has the amplitude $e^{iK\cdot R_i}/N$ for finding both particles on site $i$. Hence $A$ is the on-site amplitude of the correlated pair relative to that of the free pair.

Project the Schr\"odinger equation $H|\psi\rangle=E|\psi\rangle$ on $|k\rangle$ and on each allowed $|p\rangle$. Because all matrix elements of $V$ in Eq.~\eqref{eq:kan-V} are equal, the interaction contributes $UA/N$ to every projection:
\begin{equation}
E-E_k=\frac UN\,A,\qquad (E-E_p)\,a_p=\frac UN\,A .
\label{eq:kan-BG}
\end{equation}
These are the Bethe--Goldstone equations of the model. Solving the second for $a_p$ and inserting the result into the definition of $A$ gives
\begin{equation}
A=1-U\,G(K,E)\,A,\qquad
G(K,E)=\frac1N\sum_p\frac{Q_p}{E_p-E}.
\label{eq:kan-GKE}
\end{equation}
With this sign convention, $G(K,E)$ is minus the on-site element of the blocked pair propagator. It is positive for $E<2E_F$, since every allowed $E_p$ exceeds $2E_F$. It follows that
\begin{equation}
A=\frac1{1+U\,G(K,E)},\qquad
E-E_k=\frac{T(K,E)}N,
\label{eq:kan-shift}
\end{equation}
where
\begin{equation}
T(K,E)=\frac{U}{1+U\,G(K,E)} .
\label{eq:kan-T}
\end{equation}
As $E$ rises from $E_k$ to the lowest allowed $E_p$, the left side of the equation for the shift increases from zero, while the right side decreases from a positive value to zero. There is thus one root in this interval, and it obeys $0<E-E_k<U/N$. For $N\to\infty$ we may therefore evaluate $T$ at $E=E_k$.

\subsection{The ladder sum}

The function $T$ is the sum of the particle--particle ladder with both intermediate lines restricted to empty states. That ladder is generated by the $T$-matrix equation
\begin{equation}
T_{pk}=\langle p|V|k\rangle+\sum_q\langle p|V|q\rangle\,\frac{Q_q}{E-E_q}\,T_{qk}.
\end{equation}
By Eq.~\eqref{eq:kan-V} the right side does not depend on $p$, so we can set $T_{pk}=T/N$. The equation becomes $T=U-U\,G(K,E)\,T$, whose solution is Eq.~\eqref{eq:kan-T}. Iteration produces the diagrams one rung at a time:
\begin{equation}
T=U-U^2G(K,E)+U^3G(K,E)^2-\cdots .
\label{eq:kan-series}
\end{equation}
Each rung supplies a factor $U$, and each pair of intermediate lines a factor $-G(K,E)$. The geometric series converges for $U\,G(K,E)<1$. The closed form \eqref{eq:kan-T} was obtained by solving linear equations and holds for every $U>0$.

\subsection{The effective repulsion and its saturation}

By premise 2 we need $T$ at $K=0$ and $E=0$. Since $\varepsilon_{-p}=\varepsilon_p$, the pair energy is $E_p=2\varepsilon_p$, and the two step functions in $Q_p$ coincide. Converting the sum in Eq.~\eqref{eq:kan-GKE} to an integral with Eq.~\eqref{eq:kan-dos}, and writing $G=G(0,0)$ and $U_{\mathrm{eff}}=T(0,0)$, we obtain Kanamori's result:
\begin{equation}
U_{\mathrm{eff}}=\frac{U}{1+UG},\qquad
G=\frac12\int_{E_F}^{W}\frac{\rho(\varepsilon)}{\varepsilon}\,d\varepsilon .
\label{eq:kan-main}
\end{equation}
The factor $\tfrac12$ arises because two particles are each lifted by $\varepsilon$. The lower limit expresses Pauli blocking, and it keeps $G$ finite even if $\rho$ does not vanish at the band edge.

Equation~\eqref{eq:kan-main} can be written as $1/U_{\mathrm{eff}}=1/U+G$. Thus $U_{\mathrm{eff}}$ increases monotonically with $U$, is smaller than both $U$ and $1/G$, and tends to $1/G$ as $U\to\infty$. The band width bounds this limit. The empty states have total weight $1-n/2$, and $1/\varepsilon>1/W$ inside the integral, so $G>(1-n/2)/(2W)$ and
\begin{equation}
U_{\mathrm{eff}}<\frac1G<\frac{4W}{2-n}.
\label{eq:kan-bound}
\end{equation}

To identify the origin of the saturation, separate the shift of the band-edge pair into its potential and kinetic parts. To leading order in $1/N$, Eq.~\eqref{eq:kan-BG} gives $a_p=-UA/(2N\varepsilon_p)$. As $\varepsilon_p>E_F$, the sum $\sum_pQ_pa_p^2$ is of order $1/N$, so the norm of $|\psi\rangle$ tends to one. The two parts are then
\begin{equation}
\langle V\rangle=\frac{UA^2}{N},\qquad
\sum_pQ_p\,2\varepsilon_p\,a_p^2=\frac{U^2A^2G}{N}.
\end{equation}
Adding them, with $A=1/(1+UG)$, recovers the effective repulsion:
\begin{equation}
U_{\mathrm{eff}}=\frac{U}{(1+UG)^2}+\frac{U^2G}{(1+UG)^2}.
\label{eq:kan-split}
\end{equation}
As $U\to\infty$ the on-site amplitude and the first term vanish, while the second term tends to $1/G$. The limiting repulsion is the kinetic energy spent in keeping the two particles off the same site.

\subsection{The condition for ferromagnetism}

Let the spin populations per site be $n_{\uparrow}=(n+m)/2$ and $n_{\downarrow}=(n-m)/2$, with Fermi levels $\mu_\sigma$ defined by $n_\sigma=\int_0^{\mu_\sigma}\rho\,d\varepsilon$. There are $N^2n_\uparrow n_\downarrow$ pairs of opposite spin, and by premises 1--3 each contributes $U_{\mathrm{eff}}/N$. With a Zeeman field $b$, expressed as an energy, the energy per site is
\begin{equation}
\mathcal E(m)=\sum_\sigma\int_0^{\mu_\sigma}\varepsilon\,\rho(\varepsilon)\,d\varepsilon
+\frac{U_{\mathrm{eff}}}4\,(n^2-m^2)-bm .
\label{eq:kan-energy}
\end{equation}
The derivative of each band energy with respect to $n_\sigma$ is $\mu_\sigma$, and $d\mu_\sigma/dn_\sigma=1/\rho(\mu_\sigma)$. Premise 3 makes $U_{\mathrm{eff}}$ independent of $m$. Therefore
\begin{equation}
\frac{d\mathcal E}{dm}=\frac{\mu_\uparrow-\mu_\downarrow}2-\frac{U_{\mathrm{eff}}\,m}2-b,\qquad
\left.\frac{d^2\mathcal E}{dm^2}\right|_{m=0}=\frac12\left(\frac1{\rho_F}-U_{\mathrm{eff}}\right).
\end{equation}
When this curvature is positive, setting $d\mathcal E/dm=0$ and expanding to first order in $m$ gives the susceptibility
\begin{equation}
\chi=\left.\frac{dm}{db}\right|_{b=0}=2\rho_F\,S,\qquad
S=\frac1{1-U_{\mathrm{eff}}\,\rho_F},
\label{eq:kan-chi}
\end{equation}
where $2\rho_F$ is the value without interaction and $S$ is the Stoner enhancement. At $b=0$ the unpolarised state is unstable against a small polarisation when the curvature is negative:
\begin{equation}
U_{\mathrm{eff}}\,\rho_F>1
\qquad\Longleftrightarrow\qquad
U(\rho_F-G)>1 .
\label{eq:kan-stoner}
\end{equation}
The second form follows on multiplying the first by $1+UG$.

Keeping just the first rung of Eq.~\eqref{eq:kan-series} would give the Hartree--Fock condition $U\rho_F>1$, which a sufficiently large $U$ satisfies for any band. The ladder sum adds a requirement on the band itself. If $\rho_F\le G$, no value of $U$ satisfies Eq.~\eqref{eq:kan-stoner}. If $\rho_F>G$, the instability sets in above
\begin{equation}
U_c=\frac1{\rho_F-G}.
\label{eq:kan-Uc}
\end{equation}

\subsection{The rectangular band}

For $\rho=1/W$ on $0\le\varepsilon\le W$, Eqs.~\eqref{eq:kan-dos} and \eqref{eq:kan-main} give $E_F=nW/2$ and
\begin{equation}
G=\frac1{2W}\ln\frac W{E_F}=\frac1{2W}\ln\frac2n,\qquad
U_{\mathrm{eff}}\,\rho_F=\left[\frac WU+\frac12\ln\frac2n\right]^{-1}.
\label{eq:kan-rect}
\end{equation}
The band energy of each spin is $Wn_\sigma^2/2$, so at $b=0$ Eq.~\eqref{eq:kan-energy} reduces to
\begin{equation}
\mathcal E(m)=\frac{W+U_{\mathrm{eff}}}4\,n^2+\frac{W-U_{\mathrm{eff}}}4\,m^2,\qquad |m|\le n .
\end{equation}
The minimum lies at $m=0$ for $U_{\mathrm{eff}}<W$ and at $|m|=n$ for $U_{\mathrm{eff}}>W$. For this band, therefore, the condition $U_{\mathrm{eff}}\rho_F>1$ decides the global minimum of the energy \eqref{eq:kan-energy} as well as its local stability.

Solving the condition for the filling with Eq.~\eqref{eq:kan-rect} gives
\begin{equation}
n>n^*(U)=2\exp\left(-2+\frac{2W}U\right).
\label{eq:kan-nstar}
\end{equation}
The threshold decreases with $U$ and tends to $n_c=2e^{-2}=0.271$. Under premises 1--3, a rectangular band with $n\le n_c$ stays paramagnetic however strong the repulsion.

\subsection{Numerical illustration: a model of the $d$ holes in palladium}

Represent the $d$ holes by a single rectangular band with an assumed filling $n=0.36$ holes per site, an assumed width $W=1$~eV and an assumed repulsion $U=4$~eV. These parameters are chosen to place the system just below the Stoner threshold, and the results are those of the model.

The Fermi level lies $E_F=0.180$~eV from the band edge, and $\rho_F=1$~eV$^{-1}$ per site and spin. The bare product $U\rho_F=4$ exceeds one, so the first rung alone would give a ferromagnet. Equation~\eqref{eq:kan-rect} yields $G=0.857$~eV$^{-1}$ and $UG=3.43$. The series \eqref{eq:kan-series} therefore diverges, and we use the closed form:
\begin{equation}
U_{\mathrm{eff}}=\frac{U}{1+UG}=0.903~\mathrm{eV},\qquad
\frac1G=1.17~\mathrm{eV}.
\end{equation}
The on-site amplitude is reduced to $A=0.226$. By Eq.~\eqref{eq:kan-split}, the residual repulsion contributes 0.204~eV to $U_{\mathrm{eff}}$, and the kinetic energy contributes the larger part, 0.699~eV.

The Stoner product and the enhancement of the susceptibility are
\begin{equation}
U_{\mathrm{eff}}\,\rho_F=0.903<1,\qquad S=10.3.
\end{equation}
The model is thus a paramagnet with an enhanced susceptibility. Since its filling exceeds $n_c$, a finite repulsion can bring it to the threshold. By Eqs.~\eqref{eq:kan-Uc} and \eqref{eq:kan-nstar}, it becomes ferromagnetic when $U$ is raised above $U_c=7.01$~eV at fixed filling, or when the filling is raised above $n^*=0.446$ holes per site at fixed $U$.